# Spectral Diffusion from Switching Traps: Linear and Quadratic Stark Statistics

## Result

A colour centre sits among charge traps that fill and empty at random. Its optical line has the Stark shift, in frequency units,

$$x=-\mathbf d\cdot\mathbf F-\tfrac12\alpha|\mathbf F|^2. \tag{1}$$

Here $\mathbf d$ and $\alpha$ are the changes of dipole moment and polarisability between the two optical levels, divided by Planck's constant. The polarisability is taken as isotropic. Trap $i$ is full with probability $p_i$, relaxes at rate $\gamma_i$, and adds the field $\mathbf f_i$ when full. For independent traps the autocovariance of the shift is

$$C(t)=\sum_i v_ic_i^2e^{-\gamma_i t}+\sum_{i<j}v_iv_je_{ij}^2e^{-(\gamma_i+\gamma_j)t},\qquad v_i=p_i(1-p_i), \tag{2}$$

$$c_i=-(\mathbf d+\alpha\bar{\mathbf F})\cdot\mathbf f_i-\tfrac12\alpha(1-2p_i)f_i^2,\qquad e_{ij}=-\alpha\,\mathbf f_i\cdot\mathbf f_j, \tag{3}$$

where $\bar{\mathbf F}$ is the mean field, including any applied bias and static charges.

A linear centre ($\alpha=0$) has a width that does not depend on $\bar{\mathbf F}$. The width of a quadratic centre ($\mathbf d=0$) grows in proportion to a large bias. This separates the two responses if the bias leaves the trap statistics unchanged. Skewness is weaker evidence: unequal filling can skew a linear line, and at half filling a strong bias nearly removes the skew of a quadratic one.

## Simulating the traps

Let $s_i=1$ for a trap holding one electron and $s_i=0$ for an empty, neutral trap. A charge $-e$ at $\mathbf r_i$ produces at the origin a field pointing towards it,

$$\mathbf f_i=K\frac{\mathbf r_i}{r_i^3},\qquad K=\frac{e}{4\pi\varepsilon_0\varepsilon_r}.$$

An empty trap fills at rate $p_i\gamma_i$ and a full one empties at rate $(1-p_i)\gamma_i$. The probability $P_i$ of being full therefore obeys

$$\dot P_i=p_i\gamma_i(1-P_i)-(1-p_i)\gamma_iP_i=-\gamma_i(P_i-p_i). \tag{4}$$

It relaxes to $p_i$ at rate $\gamma_i$. The algorithm follows directly:

1. Draw $s_i(0)=1$ with probability $p_i$.
2. Draw successive exponential dwell times, alternating between the filling and emptying rates. The first dwell needs no special treatment, because an exponential waiting time has no memory.
3. At a sampling time $t$, count the flips $n_i(t)$ and set $s_i(t)=[s_i(0)+n_i(t)]\bmod 2$.
4. Form $\mathbf F=\bar{\mathbf F}+\sum_i(s_i-p_i)\mathbf f_i$ and insert it in (1).

No rate equation is stepped in time, so the sampling interval causes no error in the trap states. It limits the time resolution of the record.

## Deriving the covariance

Define $\sigma_i=s_i-p_i$, which takes the values $1-p_i$ and $-p_i$. Hence $(\sigma_i-1+p_i)(\sigma_i+p_i)=0$, or

$$\sigma_i^2=v_i+(1-2p_i)\sigma_i. \tag{5}$$

The squared field is

$$|\mathbf F|^2=\bar F^2+2\sum_i\sigma_i\bar{\mathbf F}\cdot\mathbf f_i+\sum_i\sigma_i^2f_i^2+2\sum_{i<j}\sigma_i\sigma_j\mathbf f_i\cdot\mathbf f_j .$$

Replacing $\sigma_i^2$ by (5), multiplying by $-\alpha/2$ and adding the linear Stark term gives

$$x-\bar x=L+Q,\qquad L=\sum_ic_i\sigma_i,\qquad Q=\sum_{i<j}e_{ij}\sigma_i\sigma_j, \tag{6}$$

with the coefficients (3) and $\bar x=-\mathbf d\cdot\bar{\mathbf F}-\frac12\alpha(\bar F^2+\sum_iv_if_i^2)$.

By (4), the conditional mean of $\sigma_i(t)$ is $\sigma_i(0)e^{-\gamma_it}$. Since $\langle\sigma_i^2\rangle=v_i$, it follows that $\langle\sigma_i(t)\sigma_i(0)\rangle=v_ie^{-\gamma_it}$. For a pair, independence multiplies two such factors. A product of different terms of (6) contains at least one trap that appears once, and its average vanishes because $\langle\sigma_i\rangle=0$. This proves (2); the variance is $C(0)$.

For a quadratic centre with $p_i=\frac12$ and $\bar{\mathbf F}=0$, all $c_i$ vanish. If all rates equal $\gamma$, its normalised correlation is $e^{-2\gamma t}$, the square of the linear result $e^{-\gamma t}$. At $\gamma=10\ \mathrm{s^{-1}}$ and $t=50$ ms the values are 0.368 and 0.607.

With the same filling and a mean field $\bar{\mathbf F}=B\hat{\mathbf z}$, the quadratic variance is

$$C_Q(0;B)=C_Q(0;0)+\alpha^2B^2\sum_i v_if_{iz}^2. \tag{7}$$

The bias induces a dipole $\alpha B$, and this dipole responds linearly to the traps.

## Third moment and skewness

The third moment also needs

$$\langle\sigma_i^3\rangle=p_i(1-p_i)^3-(1-p_i)p_i^3=v_i(1-2p_i)\equiv w_i .$$

Expand $(L+Q)^3=L^3+3L^2Q+3LQ^2+Q^3$. A term survives when no trap appears exactly once.

- In $L^3$ the three indices must coincide, giving $\sum_iw_ic_i^3$.
- In $L^2Q$ the factors $L^2$ must supply both members of the pair. There are two orders, so $3\langle L^2Q\rangle=3\sum_{i\ne j}v_iv_jc_ic_je_{ij}$.
- In $LQ^2$ the two pairs must be the same; otherwise at least two traps appear once and $L$ can match just one. The result is $3\sum_{i\ne j}e_{ij}^2c_iw_iv_j$.
- In $Q^3$ either one pair occurs three times, or three pairs form a triangle. With $M_{ij}=\sqrt{v_iv_j}\,e_{ij}$ and $M_{ii}=0$, the six orders of a triangle are counted by $\operatorname{tr}M^3$.

Thus

$$\begin{aligned}\mu_3={}&\sum_iw_ic_i^3+3\sum_{i\ne j}v_iv_jc_ic_je_{ij}+3\sum_{i\ne j}e_{ij}^2c_iw_iv_j\\&+\operatorname{tr}M^3+\tfrac12\sum_{i\ne j}e_{ij}^3w_iw_j. \end{aligned}\tag{8}$$

The skewness is $\mu_3/C(0)^{3/2}$. For a linear centre the first term alone remains, and it vanishes at $p_i=\frac12$.

For a quadratic centre at zero mean field, many weak traps in isotropic directions make $\mathbf F$ nearly Gaussian. Let each component have variance $s^2$. The square of one component has variance $2s^4$ and third central moment $(15-9+2)s^6=8s^6$. Three independent components give a skewness of $24/6^{3/2}=\sqrt{8/3}$ for $|\mathbf F|^2$, hence $-\sqrt{8/3}=-1.633$ for $x$ when $\alpha>0$. Equation (8) gives $-1.621$ for 600 equally strong traps with nearly uniform directions.

A few traps can reverse this sign. Take three equal coplanar fields of size $f$ at $120^\circ$, with $p_i=\frac12$ and $\bar{\mathbf F}=0$. If all three traps agree, the fluctuating fields cancel; this has probability $\frac14$. Otherwise $|\mathbf F|^2=f^2$. The shift is $0$ with probability $\frac14$ and $-\alpha f^2/2$ with probability $\frac34$, so its skewness is $+0.5/\sqrt{3/16}=+1.155$.

## An example in 4H-SiC

Twelve traps fill a ball of radius $R=30$ nm, a density of $1.06\times10^{17}\ \mathrm{cm^{-3}}$. For $j=0,\ldots,11$ the arrangement is

$$r_j=R\left(\frac{j+1/2}{12}\right)^{1/3},\quad \cos\theta_j=1-\frac{2k_j+1}{12},\quad \phi_j=j\pi(3-\sqrt5),$$

with $k_j=(5j+2)\bmod12$. The rates are $\gamma_j=2\times25^{m_j/11}\ \mathrm{s^{-1}}$, with $m_j=(7j+5)\bmod12$, and run from 2 to 50 $\mathrm{s^{-1}}$. The polar axis is the crystal $c$ axis. With $\varepsilon_r=9.8$, $K=1469.4\ \mathrm{kV\,cm^{-1}\,nm^2}$, and the nearest trap gives $1469.4/10.40^2=13.6$ kV/cm.

The linear centre has $d=500$ MHz/(kV/cm) along $c$, or 0.993 debye. The comparison centre has $\mathbf d=0$ and a polarisability volume of 10 Å$^3$, so that $\alpha=4\pi\varepsilon_0V/h=0.01679\ \mathrm{MHz/(kV/cm)^2}$. Static charges are assumed to bring $\bar{\mathbf F}$ to the stated value. Positions and rates are the same in every case.

| Case | $\sigma$ (MHz) | Skewness | $1/e$ time (ms) |
|---|---:|---:|---:|
| Linear, $p=0.5$ | 2483 | 0 | 96.2 |
| Linear, $p=0.2$ | 1986 | −0.852 | 96.2 |
| Quadratic, $\bar F=0$ | 0.463 | −1.067 | 58.7 |
| Quadratic, $\bar F=500$ kV/cm | 41.7 | −0.027 | 96.2 |

The nearest trap moves the linear line by about $500\times0.583\times13.58\approx3960$ MHz. At $p=\frac12$ it contributes half this jump to $\sigma$, or 64% of the variance. At $p=0.2$ the width falls by $\sqrt{0.16/0.25}=0.8$, and the line becomes skewed although the response is still linear.

The bias induces a dipole $0.01679\times500=8.40$ MHz/(kV/cm). Scaling the linear width gives $2483\times8.40/500=41.7$ MHz, a 90-fold increase over the unbiased quadratic width. The small remaining skew comes from the $L^2Q$ term of (8). The correlation time returns to 96.2 ms because $\mathbf d$ and the bias both weight the traps by $f_{iz}^2$. Without bias it is 58.7 ms, more than half of 96.2 ms. The spread of rates does not cause this: the square of the linear correlation reaches $1/e$ already at 45 ms. The cause is the pair weights $(\mathbf f_i\cdot\mathbf f_j)^2$. The two nearest traps form a slow pair, of rate 10.6 $\mathrm{s^{-1}}$, that carries 34% of the variance. Another assignment of the same rates can give a ratio well below one half.

## From line centres to spectra

Suppose that switching is much slower than the natural linewidth; it need not be slower than the splittings between trap states. The accumulated spectrum is then

$$S(\nu)=\sum_kP_k\frac{\Gamma/2\pi}{(\nu-x_k)^2+\Gamma^2/4}, \tag{9}$$

where $k$ runs over the trap states, $P_k$ is their probability and $\Gamma$ is the natural full width. A lifetime of 15 ns gives $\Gamma=10.6$ MHz.

Equation (9) was tested for the five nearest traps and the biased quadratic centre. The comparison used $S(\nu)=2\,\mathrm{Re}\,\mathbf 1^{T}[\pi\Gamma+2\pi i(\nu-X)-W]^{-1}\mathbf P$, where $X$ is the diagonal matrix of shifts and $W$ the switching generator. The largest difference was $3.5\times10^{-7}$ of the static peak. With all rates multiplied by $10^9$ it was more than four times that peak, so (9) fails for fast switching when, as here, the shifts spread over more than $\Gamma$. For the unbiased quadratic centre, whose shifts lie well inside $\Gamma$, the same speed-up changes the spectrum by only 0.5% of the peak.

A Lorentzian has no finite variance, so the moments above should be taken from the line centres of repeated fast scans. The unbiased quadratic $\sigma$ is just 4% of $\Gamma$. Suppose the fitted centres carry independent, symmetric noise of standard deviation $\epsilon$. The variance becomes $\sigma^2+\epsilon^2$ while $\mu_3$ is unchanged, so the skewness is multiplied by $(1+\epsilon^2/\sigma^2)^{-3/2}$. For $\epsilon=\sigma$ this factor is 0.35.

If each centre is an average over a time $T_w$, a mode of rate $g$ has its variance multiplied by

$$\frac{2}{T_w^2}\int_0^{T_w}(T_w-u)e^{-gu}\,du=\frac{2(y-1+e^{-y})}{y^2},\qquad y=gT_w. \tag{10}$$

A 20 ms average reduces $\sigma$ by 3.8% for the linear centre and by 6.2% for the unbiased quadratic one. The pair modes are faster on average, so they lose more.

Bias noise must be subtracted too. A fluctuation of 0.5 kV/cm, or 0.1% of the bias, moves the linear line by 250 MHz and the biased quadratic line by 4.2 MHz.

## Sampling error

The simulation covered 5000 s, sampled every 2 ms. Its widths were 2477, 1975, 0.464 and 41.6 MHz, in the order of the table. Standard errors were estimated from 50 blocks of 100 s. In all four cases the mean, second and third moments, and the covariance at 20 ms agreed with the formulas within five standard errors. Enumerating all 4096 trap states confirmed the moments without sampling noise.

For the linear centre at $p=\frac12$ the error can be bounded beforehand. Since $\sigma_i^2=\frac14$ is then constant,

$$(x-\bar x)^2-C(0)=2\sum_{i<j}c_ic_j\sigma_i\sigma_j .$$

The variance of the right-hand side is $4\sum_{i<j}v_iv_jc_i^2c_j^2\le2C(0)^2$. Its modes decay at least at $2\gamma_{\min}=4\ \mathrm{s^{-1}}$. By (10), averaging over $T$ multiplies each mode's variance by at most $2/(gT)$. The relative standard error of the estimated variance is therefore at most

$$\sqrt{\frac{2\times2}{4\times5000}}=1.4\%,$$

or about 0.7% in $\sigma$, for continuous sampling. The simulated width differs from the exact one by 0.25%.

## Truncation error: the distant traps

At uniform density $n$, the average of $\cos^2\theta$ over directions is $\frac13$. For $p=\frac12$ the linear variance from traps beyond $R$ is

$$n\int_R^\infty4\pi r^2\,\frac14\,\frac{d^2K^2}{3r^4}\,dr=\frac{\pi nd^2K^2}{3R}=\frac{Nd^2K^2}{4R^4}, \tag{11}$$

using $n=3N/(4\pi R^3)$. This adds 1414 MHz in quadrature and raises the linear width by 15.1%. The omitted variance falls only as $1/R$. Reducing the width error to about 1% would take a radius near 370 nm and some 23,000 traps. It is cheaper to add the distant field as a Gaussian background.

That background has a standard deviation $s=1414/500=2.83$ kV/cm per axis. For the unbiased quadratic centre, write $\mathbf F=\mathbf N+\mathbf G$ for near and distant parts. The variance of $|\mathbf F|^2$ increases by $4s^2\langle N^2\rangle+6s^4$. With an rms near field of 8.73 kV/cm, $\sigma$ rises from 0.46 to about 0.64 MHz, or 39%. The unbiased quadratic width is thus much more sensitive to truncation.

## The model beside real material

The dipole is of the rough size expected for divacancies in SiC; the polarisability is a round assumed value. The trap density suits heavily implantation-damaged material and is far above that of good epitaxial layers. If all distances are stretched together, fields scale as $n^{2/3}$. At $10^{15}\ \mathrm{cm^{-3}}$ the linear width would be about 110 MHz, the biased quadratic width about 2 MHz and the unbiased one about 1 kHz. Symmetry does not enforce $\mathbf d=0$ in 4H-SiC. Inversion symmetry would do so for levels of definite parity, degenerate or not, as long as no level of opposite parity lies close; such symmetry is possible for some centres in silicon and diamond. A residual dipole of 0.093 MHz/(kV/cm), about 1/5000 of the linear centre's value, already produces the unbiased quadratic width. Compensation of the mean field matters as well: left uncompensated, the traps' own mean field of 6.85 kV/cm doubles that width to 0.92 MHz.

Other corrections to the linear width are smaller. Permittivities of 9.7 across and 10.0 along $c$, both rough, lower it by 1.5%. Giving the linear centre the same $\alpha$ raises it by 1.7% when the bias is parallel to $\mathbf d$, and lowers it by as much when the bias is reversed. The nearest trap's field changes by about 10% over 0.5 nm, which limits the point-centre description.

Independent switching is the least secure assumption. The closest traps, 12.0 nm apart, interact by 12.3 meV, against a thermal energy of 0.43 meV at 5 K. If the trap levels were equal, thermal equilibrium near half filling would freeze most of these traps, and the few still switching could be strongly correlated. For an assumed depth of 0.6 eV, however, thermal emission is frozen out, so the switching must be driven, for example by light. Independence is then a property of the driving that needs its own check.

The bias is about 0.2 of a rough breakdown field of 2500 kV/cm. For a triangular barrier, an effective mass of $0.4m_e$ and an attempt rate of $10^{13}\ \mathrm{s^{-1}}$, tunnelling empties a trap 0.6 eV deep at roughly $4\times10^{-5}\ \mathrm{s^{-1}}$, far below the slowest rate of 2 $\mathrm{s^{-1}}$. The electron mass along $c$, the direction of the bias, is nearer $0.33m_e$, which raises the rate to about $10^{-3}\ \mathrm{s^{-1}}$, still far below the switching rates. The estimate is very sensitive to the depth, because the exponent scales as the depth to the power $\frac32$. At 0.5 eV the two masses give about 0.5 and 9 $\mathrm{s^{-1}}$, so for such traps tunnelling would compete with the assumed switching. The bias may still change the light-driven filling. Between $p=0.2$ and $p=0.5$ that alters a linear width by a factor of only 1.25, but a filling close to 0 or 1 alters it far more: by a factor of 5 between $p=0.01$ and $p=0.5$. The filling under bias therefore needs its own check before a change of width is assigned to the quadratic response. The numerical output lists the remaining intermediate values.

## Calculated quantities

```
traps: 12 in a ball of radius 30 nm; density 1.06e+17 cm^-3
relative permittivity used: 9.8
field constant e/(4 pi eps0 eps_r): 1469.4 kV/cm nm^2
trap 1: r 10.40 nm, cos(theta) 0.583, field 13.58 kV/cm, rate 8.64 1/s
trap 2: r 15.00 nm, cos(theta) -0.250, field 6.53 kV/cm, rate 2.00 1/s
trap 3: r 17.78 nm, cos(theta) 0.917, field 4.65 kV/cm, rate 15.51 1/s
range of trap rates: 2.0 to 50.0 1/s
rms field fluctuation, p=0.5: 8.73 kV/cm
linear centre: d 500 MHz/(kV/cm) = 0.993 debye
quadratic centre: volume 10 A^3, alpha 0.01679 MHz/(kV/cm)^2
bias field 500 kV/cm; induced alpha*F 8.396 MHz/(kV/cm)
simulation: 5000 s, sampled every 2 ms, 50 blocks
linear, p=0.5: sigma exact 2483 MHz, simulated 2477 MHz
  skewness exact 0.000, simulated 0.022
  1/e correlation time 96.2 ms; sigma factor for 20 ms window 0.962
linear, p=0.2: sigma exact 1986 MHz, simulated 1975 MHz
  skewness exact -0.852, simulated -0.837
  1/e correlation time 96.2 ms; sigma factor for 20 ms window 0.962
quadratic, no bias: sigma exact 0.4634 MHz, simulated 0.4642 MHz
  skewness exact -1.067, simulated -1.065
  1/e correlation time 58.7 ms; sigma factor for 20 ms window 0.938
quadratic, biased: sigma exact 41.7 MHz, simulated 41.59 MHz
  skewness exact -0.027, simulated -0.005
  1/e correlation time 96.2 ms; sigma factor for 20 ms window 0.962
line jump from nearest trap, linear centre: 3962 MHz
line jump from nearest trap, quadratic biased: 66.5 MHz
equal rates 10 1/s, lag 50 ms: correlation linear 0.6065, quadratic 0.3679
quadratic skewness, three fields at 120 degrees: 1.155
quadratic skewness, 600 isotropic traps: -1.621; limit -1.633
lifetime 15 ns: natural full width 10.61 MHz
static spectrum error: actual rates 3.5e-07, rates x 1e9 4.44
far traps: extra sigma 1414 MHz, total width up 15.1 %
permittivity 9.7/10.0: linear sigma changes -1.46 %
field change across 0.5 nm at nearest trap: about 9.6 %
linear centre with alpha and bias: sigma changes 1.68 %
uncompensated mean trap field: 6.85 kV/cm; quadratic sigma there 0.923 MHz
dipole giving the unbiased quadratic sigma: 0.0933 MHz/(kV/cm)
closest trap pair: 12.0 nm, interaction 12.27 meV; kT at 5 K 0.431 meV
trap depth 0.6 eV, mass 0.4 m_e, attempt rate 1e+13 1/s
depth/kT 1393; tunnel length 12.0 nm, exponent 40.2, rate 3.6e-05 1/s
bias / rough breakdown field 2500 kV/cm: 0.20
```
